SLOW-FAST AMBIGUITY IN A → B → C
Office hours: seven problems with solutions

Conventions. A turns into B with rate constant k₁ > 0, and B turns into C with rate constant k₂ > 0. Both steps are first order and irreversible. A, B and C denote fractions of the starting amount, so A + B + C = 1, and at t = 0 everything is A. The detector sees one linear signal, S = εA·A + εB·B, and C is dark. The response factor εA is the signal that would appear if the whole starting amount were A, and εB is the same for B. Both are constant in time, and εB is unknown.

PROBLEM 1. Find S(t) for k₁ ≠ k₂, and B(t) for k₁ = k₂.

Solution

LECTURER: Start with the rate equations.

dA/dt = −k₁A
dB/dt = k₁A − k₂B

The first gives A = exp(−k₁t). Put it into the second and multiply by exp(k₂t):

d/dt [B exp(k₂t)] = k₁ exp((k₂ − k₁)t)

Integrate from 0 to t, with B(0) = 0:

B = k₁/(k₂ − k₁) · [exp(−k₁t) − exp(−k₂t)]

STUDENT: If k₁ is larger than k₂, the prefactor is negative. Doesn't that give a negative population?

LECTURER: The bracket is then negative too, because exp(−k₁t) is the smaller exponential for t > 0. The product is positive in either order.

STUDENT: And if the two constants are equal, you divide by zero.

LECTURER: Go back one line. With k₁ = k₂ = k the right-hand side is the constant k, so B exp(kt) = kt and B = kt exp(−kt). For unequal constants, collect the exponentials:

S = P exp(−k₁t) + Q exp(−k₂t)
Q = k₁εB/(k₁ − k₂)
P = εA − Q

PROBLEM 2. Take the Laplace transform of S and find the combinations of parameters on which the signal depends.

Solution

STUDENT: We have S(t) already. What does a transform add?

LECTURER: It puts the parameters into the coefficients of a fraction, where they can be counted. Define F(s) as the integral of S(t) exp(−st) over t from 0 to ∞, with s > 0. Write Â and B̂ for the transforms of A and B. The rate equations become

sÂ − 1 = −k₁Â
sB̂ = k₁Â − k₂B̂

Hence Â = 1/(s + k₁) and B̂ = k₁/[(s + k₁)(s + k₂)]. The signal has the transform

F(s) = [εA(s + k₂) + εB k₁] / [(s + k₁)(s + k₂)]

STUDENT: I count four parameters: k₁, k₂, εA and εB. I also count four coefficients: two in the numerator and two in the denominator. Why isn't that the end of the matter?

LECTURER: Equal counts do not make the equations linear. Rewrite the constant term of the numerator:

εA k₂ + εB k₁ = εA(k₁ + k₂) + k₁(εB − εA)

Now name three combinations:

σ = k₁ + k₂
p = k₁k₂
m = k₁(εB − εA)

The transform reads

F(s) = [εA(s + σ) + m] / (s² + σs + p)

Two parameter sets that share εA, σ, p and m have the same F(s). Continuous signals with the same Laplace transform are equal, so the two sets give the same S(t).

STUDENT: Can I see εA and m on the trace, or do they live in the transform?

LECTURER: Both are visible at the start. At t = 0 we have A = 1 and B = 0, so S(0) = εA. The slope there is εA·(−k₁) + εB·k₁, which is m. The signal starts at εA and leaves with slope m.

PROBLEM 3. Exchange k₁ and k₂. Which new response factor εB′ leaves the signal unchanged?

Solution

LECTURER: The sum σ and the product p do not notice the exchange. The combination m does, so εB has to compensate. The constant of the first step is now k₂:

k₂(εB′ − εA) = k₁(εB − εA)

Therefore

εB′ = εA + (k₁/k₂)(εB − εA)

STUDENT: I don't trust an argument that hides in s. Show me at one particular time.

LECTURER: Take any t. After the exchange, A′ = exp(−k₂t). In the formula for B the bracket and the denominator both change sign, and the prefactor k₁ becomes k₂. So B′ = (k₂/k₁)B. The new signal is

S′ = εA exp(−k₂t) + εB′(k₂/k₁)B
   = εA exp(−k₂t) + [εB − εA + εA k₂/k₁]B

Subtract the old signal:

S′ − S = εA[exp(−k₂t) − exp(−k₁t)] + εA[(k₂ − k₁)/k₁]B

By Problem 1, (k₂ − k₁)B/k₁ equals exp(−k₁t) − exp(−k₂t). The two terms cancel, and S′ = S.

STUDENT: Then I'll take ten times as many points, and a quieter detector.

LECTURER: The two curves agree at every t, so they agree at every time you add. A misfit computed from the data and the model signal has the same value for both sets. Less noise narrows the region around each set, but it gives no preference between them.

STUDENT: If I apply the exchange again, do I get a third set, then a fourth?

LECTURER: The second exchange gives εA + (k₂/k₁)(εB′ − εA), which is εB. You are back at the start. The sets come as a pair.

PROBLEM 4. Let k₁ ≠ k₂, and let both exponentials have nonzero amplitude. Show that two parameter sets fit the signal when εB may be any real number, and that there are no others. What happens as k₁ and k₂ approach each other?

Solution

STUDENT: You found one twin. How do you know that nothing else fits?

LECTURER: Exponentials with different rate constants are linearly independent. A noise-free signal with two visible exponentials therefore fixes the two constants as an unordered pair, and with them σ and p. It also fixes S(0) = εA and the initial slope m. The first rate constant must solve

z² − σz + p = 0

z = [σ ± √(σ² − 4p)]/2

Choose either root as k₁. The other root is k₂, and εB = εA + m/k₁ follows. Two roots give two sets, and every set that fits must come from one of them.

STUDENT: So the model is not identifiable, full stop?

LECTURER: It is not globally identifiable. It is locally identifiable: the values of k₁ in the two sets differ by |k₁ − k₂|, so a small enough neighbourhood of one set excludes the other. The derivatives say the same. Arrange the derivatives of σ, p and m with respect to k₁, k₂ and εB in a matrix:

row σ: 1, 1, 0
row p: k₂, k₁, 0
row m: εB − εA, 0, k₁

Its determinant is k₁(k₁ − k₂), which is nonzero under our premise.

STUDENT: Then a fit that reports small error bars has told me which step is fast.

LECTURER: Error bars computed from derivatives at one solution describe the neighbourhood of that solution. The twin lies outside the neighbourhood we just chose, so these bars cannot rule it out.

STUDENT: And when the constants are equal? The determinant vanishes there, but exchanging equal numbers changes nothing.

LECTURER: Both observations are right. The two sets merge, and at the merger the signal loses its first-order sensitivity in one direction. Set k₁ = k + δ and k₂ = k − δ, and adjust εB so that m stays fixed. Then σ stays at 2k, while p = k² − δ². The signal changes at order δ², with no term linear in δ.

PROBLEM 5. Response factors of a luminescence signal cannot be negative. Let εA > 0 and εB ≥ 0. When does this condition remove the twin, and when does one of the exponentials disappear?

Solution

LECTURER: Multiply the formula for εB′ by k₂:

k₂εB′ = k₁εB − (k₁ − k₂)εA

The twin is admissible if the right-hand side is not negative:

εB ≥ εA(1 − k₂/k₁)

STUDENT: So if B is much dimmer than A, I'm safe?

LECTURER: You need k₁ > k₂ as well. For k₁ < k₂ the right-hand side of the inequality is negative, and every εB ≥ 0 has an admissible twin. For k₁ > k₂ the twin drops out when εB lies below the threshold.

STUDENT: What happens exactly at the threshold?

LECTURER: Put εB = εA(1 − k₂/k₁) into Q from Problem 1. You get Q = εA and P = 0, so the signal is εA exp(−k₂t). The twin has εB′ = 0. One exponential has vanished, and the premise of Problem 4 with it.

STUDENT: One exponential sounds simpler. Doesn't it leave fewer possibilities?

LECTURER: It leaves more. Suppose you see εA exp(−λt). You can explain it by k₁ = λ, a dark B, and any k₂ at all. You can also explain it by k₂ = λ, any k₁ > λ, and εB = εA(1 − λ/k₁). Each explanation contains a free rate constant, so local identifiability is lost too.

PROBLEM 6. Which additional information decides between the twins? Examine (a) a second channel that sees A alone, (b) a run that starts with everything in B, (c) a known εB, and (d) a known signal area per complete decay of B. Then let part of A decay to C directly.

Solution

LECTURER: Parts (a) and (b) are short. A channel that sees A alone is proportional to exp(−k₁t), so its decay gives k₁, whatever its sensitivity. A run that starts in B gives εB exp(−k₂t), so its decay gives k₂.

STUDENT: For (c), I solve m = k₁(εB − εA) for k₁, and I'm done.

LECTURER: Yes, if εB ≠ εA. If they are equal, then m = 0, and the twin has εB′ = εA = εB. Knowing εB does not separate the two sets in that case.

STUDENT: Part (d) looks like (c) again. A calibrated detector is a calibrated detector.

LECTURER: Compute it. If everything starts in B, the area under the signal is

g = εB/k₂

This is the signal area per complete decay of B. In the twin, B decays with k₁, so

g′ = εB′/k₁ = εB/k₂ + εA(1/k₁ − 1/k₂)

STUDENT: With εA = 0 the last term is gone. Then g′ = g?

LECTURER: Yes. If A is dark, both sets have the same area per decay, and a calibration of that area cannot decide. The twin has a larger or smaller εB, and its B decays faster or slower by the same factor.

STUDENT: My A may also lose its excitation without making B. Does that destroy the whole argument?

LECTURER: Let a fraction φ of the decays of A produce B, and let the rest go to C, with 0 < φ ≤ 1. The constant k₁ now means the total decay constant of A. The source term for B becomes φk₁A, so B is φ times its former value. The signal then contains εB through the product φεB. Replace εB by this product in Problems 2 to 5, and the twins are still there. Even when the order of k₁ and k₂ is settled, the signal does not separate φ from εB.

PROBLEM 7. A model gate-oxide film contains Eu³⁺ ions and defects that act as energy donors. A short pulse at t = 0 excites donors and no Eu³⁺. Each excited donor decays with the same total constant k₁. A given fraction φ = 0.8 of these decays excites an Eu³⁺ ion. The rest, which includes the emission of donor light, excites none. There is no back transfer. Excited Eu³⁺ returns to the ground state with the constant k₂. The detector band catches light from both. The given, made-up trace is

S(t) = 25 mV · exp(−t/τs) − 23 mV · exp(−t/τf)

with τs = 1 ms and τf = 0.2 ms. Find k₁, k₂ and εB. Then use a second made-up reading: a channel that sees donor light alone falls to half its initial value in 0.69 ms.

Solution

STUDENT: This one I can do by eye. The signal rises fast and decays slowly. The rise is the energy transfer and the decay is the Eu³⁺ lifetime.

LECTURER: That is one of two readings. First identify the species: A is an excited donor, B is an excited Eu³⁺ ion, and C is the dark state after the energy has left. Now read off what the trace fixes. Its two rate constants are 1/τf = 5.00 ms⁻¹ and 1/τs = 1.00 ms⁻¹. Its starting value gives εA = 2.00 mV. Its initial slope is

m = (23 mV)/τf − (25 mV)/τs = 90.0 mV/ms

STUDENT: Then my reading has k₁ = 1/τf. With φεB in place of εB, as in Problem 6, I get φεB = εA + mτf.

LECTURER: Here are both readings.

Reading I, fast transfer:
k₁ = 5.00 ms⁻¹
k₂ = 1.00 ms⁻¹
εB = 25.0 mV

Reading II, slow transfer:
k₁ = 1.00 ms⁻¹
k₂ = 5.00 ms⁻¹
εB = 115 mV

Both values of εB are positive, so the sign condition of Problem 5 removes neither.

STUDENT: But how can slow transfer make a fast rise? The Eu³⁺ ions have to wait for their energy.

LECTURER: The first energy arrives at once, since the feeding rate φk₁A is largest at t = 0. The excited Eu³⁺ population grows until its losses catch up with the feed. In Reading II the exponential that disappears first is exp(−k₂t), so the rise carries the Eu³⁺ lifetime. What remains is proportional to exp(−k₁t): the tail carries the donor lifetime.

STUDENT: Surely the two readings differ at the maximum.

LECTURER: They differ in the populations, and the signal hides it. Setting dS/dt = 0 gives

t* = ln[(23 τs)/(25 τf)] / (1/τf − 1/τs) = 0.382 ms

At that moment the fraction of the initial excitations sitting on Eu³⁺ is 0.534 in Reading I and 0.107 in Reading II. The signal is 13.7 mV in both. The smaller population is paired with the larger response factor, and the donor light makes up the rest.

STUDENT: Then I calibrate the optics and measure the signal area per Eu³⁺ decay.

LECTURER: Use part (d) of Problem 6. Reading I requires g = 25.0 mV·ms, and Reading II requires 23.0 mV·ms. The second is lower by 8.0 percent, although the two values of εB differ by a factor of 4.6. This calibration would have to resolve the small difference.

STUDENT: So I need the donor channel.

LECTURER: It is proportional to exp(−k₁t), and its half-time is (ln 2)/k₁. Reading I predicts 0.139 ms, and Reading II predicts 0.693 ms. The given half-time is 0.69 ms, which means k₁ = 1.00 ms⁻¹.

STUDENT: That's Reading II. My fast rise was the Eu³⁺ lifetime after all.

LECTURER: In this model film, yes. The excited donors decay with a time constant of 1 ms, the excited Eu³⁺ ions live for 0.2 ms, and εB is 115 mV. The Eu³⁺ trace supplied the two time constants, and the donor channel supplied their order.